# A drive with no linear density response and the Runge-Gross theorem: verification in Python

```python
"""
RESULT UNDER TEST
Two same-spin noninteracting fermions in a hard-wall box (levels 1, 2 filled)
have a nonconstant potential v(x) cos(w0 t) whose steady first-order density
response vanishes everywhere at one isolated frequency w0. Started from the
ground state, the same drive does change the density at first order.

Symbols: L box length, E1 = pi^2 hbar^2/(2 m L^2) lowest level.
Internally L = 1, E1 = 1, hbar = 1, so hbar^2/m = 2/pi^2.
v(x) = sum_k v_k cos(k pi x). A transition i -> a has gap a^2 - i^2 and acts
as a conductance 2 gap/(gap^2 - w^2) joining cosine nodes a-i and a+i.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

pi = np.pi
K = 80                                   # highest cosine node


def conductance(gap, w):
    return 2 * gap / (gap**2 - w**2)


def rest_network(w):
    """Node potentials for unit current entering node 4 and leaving node 6,
    in the even network without node 2; node K is grounded."""
    nodes = list(range(4, K + 1, 2))
    place = {k: j for j, k in enumerate(nodes)}
    lap = np.zeros((len(nodes), len(nodes)))
    for i in (1, 2):
        for a in range(3, K + 1):
            if a - i in place and a + i in place:
                p, q = place[a - i], place[a + i]
                c = conductance(a * a - i * i, w)
                lap[p, p] += c
                lap[q, q] += c
                lap[p, q] -= c
                lap[q, p] -= c
    current = np.zeros(len(nodes))
    current[0], current[1] = 1.0, -1.0
    pot = np.zeros(len(nodes))
    pot[:-1] = np.linalg.solve(lap[:-1, :-1], current[:-1])
    return nodes, pot


def rest_resistance(w):
    pot = rest_network(w)[1]
    return pot[0] - pot[1]


def node2_resistance(w):
    return 5 * w**2 / 48 - 10


w0 = brentq(lambda w: rest_resistance(w) - node2_resistance(w),
            12 + 1e-9, 24 - 1e-6, xtol=1e-13)
nodes, pot = rest_network(w0)
v = np.zeros(K + 1)
v[nodes] = pot
c13, c24 = conductance(8, w0), conductance(12, w0)
v[2] = (c13 * v[4] + c24 * v[6]) / (c13 + c24)


def potential(x, order=0):
    k = np.arange(K + 1)
    arg = np.outer(x, k) * pi
    if order == 0:
        return np.cos(arg) @ v
    if order == 1:
        return -np.sin(arg) @ (v * k * pi)
    return -np.cos(arg) @ (v * (k * pi)**2)


fine = np.linspace(0, 1, 2001)
shape = potential(fine)
v *= np.sign(shape[1000]) / np.max(np.abs(shape))

# tail of the coefficients
tail = (v[32] / 32) / (v[30] / 30)
tail_limit = -(3 - np.sqrt(5)) / 2
assert abs(tail - tail_limit) < 0.01

# existence bound at w = 12: short-circuit all nodes from 8 upward
g4, g6 = conductance(32, 12), conductance(48, 12) + conductance(60, 12)
bound = conductance(24, 12) + g4 * g6 / (g4 + g6)
rest12 = 1 / rest_resistance(12.0)
needed12 = 1 / node2_resistance(12.0)
assert rest12 < bound < needed12

# null checked by finite-difference first-order equations in real space
M = 4000
h = 1 / (M + 1)
xf = np.arange(1, M + 1) * h


def fd_response(pot_x, z):
    """Amplitude of the density response at (complex) frequency z."""
    dn = np.zeros(M, dtype=complex)
    for i in (1, 2):
        phi = np.sqrt(2) * np.sin(i * pi * xf)
        eps = (2 - 2 * np.cos(i * pi * h)) / (pi * h)**2
        for sign in (1, -1):
            band = np.full((3, M), -1 / (pi * h)**2, dtype=complex)
            band[1] = 2 / (pi * h)**2 - eps - sign * z
            dn += phi * solve_banded((1, 1), band, -pot_x * phi)
    return dn


null_size = np.max(np.abs(fd_response(potential(xf), w0)))
cos_size = np.max(np.abs(fd_response(np.cos(2 * pi * xf), w0)))
assert null_size < 2e-4 * cos_size

# slow switching exp(eta t): response is proportional to eta, not zero
eta = 0.02
slow = [np.max(np.abs(fd_response(potential(xf), w0 + 1j * e)))
        for e in (eta, eta / 2)]
assert abs(slow[0] / slow[1] - 2) < 0.05
assert slow[1] > 20 * null_size

# lowest null: positive response eigenvalues = resonances below minus nulls
nx = 400
x = (np.arange(nx) + 0.5) / nx
nb = 60
level = np.arange(1, nb + 1)
S = np.sqrt(2) * np.sin(np.outer(x, level) * pi)
cosines = np.cos(np.outer(x, np.arange(1, 39)) * pi)


def positive_count(w):
    chi = np.zeros((38, 38))
    for i in (1, 2):
        for a in range(3, 41 - i):
            overlap = cosines.T @ (S[:, i - 1] * S[:, a - 1]) / nx
            chi -= conductance(a*a - i*i, w) * np.outer(overlap, overlap)
    return int(np.sum(np.linalg.eigvalsh(chi) > 1e-10))


gaps = np.array([a * a - i * i for i in (1, 2) for a in range(3, 41)])
for w in (3, 4.9, 5.1, 7.9, 8.1, 10, 11.9, 12.1, w0 - 0.01):
    assert positive_count(w) == np.sum(gaps < w)
count_below, count_above = positive_count(w0 - 0.01), positive_count(w0 + 0.01)
assert count_above == np.sum(gaps < w0 + 0.01) - 1

# steady (dressed) orbitals at t = 0 and the force balance
V = S.T @ (potential(x)[:, None] * S) / nx
gap = level[:, None]**2 - level[None, :2]**2
admix = np.zeros((nb, 2))
admix[2:] = -V[2:, :2] * gap[2:] / (gap[2:]**2 - w0**2)
dS = np.sqrt(2) * np.cos(np.outer(x, level) * pi) * level * pi
ddS = -S * (level * pi)**2
n0 = np.sum(S[:, :2]**2, axis=1)
dn0 = 2 * np.sum(S[:, :2] * dS[:, :2], axis=1)
force = n0 * potential(x, 1)
flux_slope = (4 / pi**2) * np.sum(ddS[:, :2] * (dS @ admix)
                                 + dS[:, :2] * (ddS @ admix), axis=1)
balance = np.max(np.abs(force + flux_slope)) / np.max(np.abs(force))
assert balance < 1e-6


# first-order density after sudden switch-on from the ground state
def switched_linear(t):
    weight = np.zeros((nb, 2))
    weight[2:] = (-V[2:, :2] * conductance(gap[2:], w0)
                  * (np.cos(w0 * t) - np.cos(gap[2:] * t)))
    return np.sum(S[:, :2] * (S @ weight), axis=1)


t_early = 5e-4
early_law = (t_early**2 / pi**2) * (dn0 * potential(x, 1)
                                    + n0 * potential(x, 2))
early_error = (np.max(np.abs(switched_linear(t_early) - early_law))
               / np.max(np.abs(early_law)))
assert early_error < 1e-2

# SI data of the example
L = 1e-9
E1 = (pi * sc.hbar / L)**2 / (2 * sc.m_e)
E1_eV = E1 / sc.e
V0_meV = 1.0
lam = V0_meV * 1e-3 / E1_eV
fs = sc.hbar / E1 * 1e15                 # internal time unit in fs

# full time propagation of both orbitals
mb = 30
energy = level[:mb].astype(float)**2
Vb = V[:mb, :mb]
period = 2 * pi / w0
times = np.linspace(0, 3 * period, 61)


def density(coef, t):
    psi = S[:, :mb] @ (np.exp(-1j * energy * t)[:, None] * coef)
    return np.sum(np.abs(psi)**2, axis=1)


def propagate(strength, start):
    def rate(t, y):
        phase = np.exp(-1j * energy * t)[:, None]
        moved = Vb @ (phase * y.reshape(mb, 2))
        return (-1j * strength * np.cos(w0 * t)
                * phase.conj() * moved).ravel()
    sol = solve_ivp(rate, (0, times[-1]), start.astype(complex).ravel(),
                    method="DOP853", t_eval=times, rtol=1e-10, atol=1e-13,
                    max_step=0.004)
    assert sol.success
    return np.array([density(sol.y[:, j].reshape(mb, 2), t)
                     for j, t in enumerate(times)])


def dressed(strength):
    return np.linalg.qr(np.eye(mb, 2) + strength * admix[:mb])[0]


ground = np.eye(mb, 2)
odd_part = (propagate(lam, ground) - propagate(-lam, ground)) / (2 * lam)
linear = np.array([switched_linear(t) for t in times])
switch_size = np.max(np.abs(linear))
assert np.max(np.abs(odd_part - linear)) < 1e-3 * switch_size

silent = np.max(np.abs(propagate(lam, dressed(lam)) - n0))
silent_half = np.max(np.abs(propagate(lam / 2, dressed(lam / 2)) - n0))
assert abs(silent / silent_half - 4) < 0.1
assert silent < 0.1 * lam * switch_size

# same dressed state, drive removed: opposite first-order density
free = np.array([density(dressed(lam), t) - n0 for t in times]) / lam
free_error = np.max(np.abs(free + linear)) / switch_size
assert free_error < 2e-2

print(f"box length L = {L*1e9:.1f} nm, peak potential = {V0_meV:.1f} meV")
print(f"E1 = {E1_eV:.6f} eV")
print(f"null frequency hbar*w0/E1 = {w0:.8f}")
print(f"null photon energy hbar*w0 = {w0*E1_eV:.5f} eV")
print(f"null angular frequency w0 = {w0*E1/sc.hbar:.5e} rad/s")
print(f"drive period = {period*fs:.5f} fs")
for name, g in (("2->3", 5), ("1->3", 8), ("2->4", 12), ("1->5", 24)):
    print(f"transition {name}: {g} E1 = {g*E1_eV:.4f} eV")
print(f"at w=12: rest conductance = {rest12:.5f} /E1")
print(f"at w=12: short-circuit bound = {bound:.5f} /E1")
print(f"at w=12: node-2 magnitude = {needed12:.5f} /E1")
print(f"at w0: R_rest = {rest_resistance(w0):.6f} E1")
print(f"at w0: R2 = {node2_resistance(w0):.6f} E1")
for k in range(2, 18, 2):
    print(f"v_{k} = {v[k]*V0_meV:+.6f} meV")
print(f"tail factor of v_k/k at k=30: {tail:.5f}")
print(f"tail factor, limit: {tail_limit:.5f}")
for xx in (0, 0.125, 0.25, 0.375, 0.5):
    val = potential(np.array([xx]))[0] * V0_meV
    print(f"v(x={xx:.3f} L) = {val:+.5f} meV")
print(f"positive eigenvalues just below w0: {count_below}")
print(f"positive eigenvalues just above w0: {count_above}")
print(f"grid response to v at w0, max = {null_size*lam:.2e} /nm")
print(f"grid response to 1 meV cos(2 pi x/L) = {cos_size*lam:.3e} /nm")
print(f"force balance, relative residue = {balance:.1e}")
print(f"early-time law at t = {t_early*fs:.2e} fs: error {early_error:.1e}")
print(f"sudden switch-on, max sampled first-order dn = {lam*switch_size:.4e} /nm")
for j in (5, 10, 20, 40, 60):
    mid = lam * 0.5 * (linear[j][nx//2 - 1] + linear[j][nx//2])
    print(f"  dn near centre at t = {times[j]*fs:.4f} fs: {mid:+.3e} /nm")
print(f"dressed start, driven: max sampled dn = {silent:.3e} /nm")
print(f"dressed start, half drive: max sampled dn = {silent_half:.3e} /nm")
print(f"ratio of the last two = {silent/silent_half:.4f}")
print(f"dressed start, no drive: max sampled dn = {lam*np.max(np.abs(free)):.4e} /nm")
print(f"its mismatch with minus switch-on dn = {free_error:.1e} (relative)")
for e, s in zip((eta, eta / 2), slow):
    print(f"slow switching hbar*eta = {e*E1_eV*1e3:.3f} meV: "
          f"dn amplitude {s*lam:.3e} /nm")
print("all good")
```

Output:

```
box length L = 1.0 nm, peak potential = 1.0 meV
E1 = 0.376030 eV
null frequency hbar*w0/E1 = 12.65875489
null photon energy hbar*w0 = 4.76007 eV
null angular frequency w0 = 7.23182e+15 rad/s
drive period = 0.86882 fs
transition 2->3: 5 E1 = 1.8802 eV
transition 1->3: 8 E1 = 3.0082 eV
transition 2->4: 12 E1 = 4.5124 eV
transition 1->5: 24 E1 = 9.0247 eV
at w=12: rest conductance = 0.14468 /E1
at w=12: short-circuit bound = 0.14902 /E1
at w=12: node-2 magnitude = 0.20000 /E1
at w0: R_rest = 6.692091 E1
at w0: R2 = 6.692091 E1
v_2 = -0.164293 meV
v_4 = +0.401046 meV
v_6 = -0.227905 meV
v_8 = +0.112628 meV
v_10 = -0.052452 meV
v_12 = +0.023585 meV
v_14 = -0.010354 meV
v_16 = +0.004467 meV
tail factor of v_k/k at k=30: -0.38073
tail factor, limit: -0.38197
v(x=0.000 L) = +0.08538 meV
v(x=0.125 L) = -0.03462 meV
v(x=0.250 L) = -0.30822 meV
v(x=0.375 L) = -0.18197 meV
v(x=0.500 L) = +1.00000 meV
positive eigenvalues just below w0: 3
positive eigenvalues just above w0: 2
grid response to v at w0, max = 4.11e-09 /nm
grid response to 1 meV cos(2 pi x/L) = 3.227e-03 /nm
force balance, relative residue = 1.2e-11
early-time law at t = 8.75e-04 fs: error 3.4e-04
sudden switch-on, max sampled first-order dn = 3.6797e-04 /nm
  dn near centre at t = 0.2172 fs: -3.016e-04 /nm
  dn near centre at t = 0.4344 fs: +3.209e-04 /nm
  dn near centre at t = 0.8688 fs: +3.241e-04 /nm
  dn near centre at t = 1.7376 fs: +3.169e-05 /nm
  dn near centre at t = 2.6065 fs: -2.923e-04 /nm
dressed start, driven: max sampled dn = 8.070e-08 /nm
dressed start, half drive: max sampled dn = 2.017e-08 /nm
ratio of the last two = 4.0004
dressed start, no drive: max sampled dn = 3.6795e-04 /nm
its mismatch with minus switch-on dn = 7.4e-05 (relative)
slow switching hbar*eta = 7.521 meV: dn amplitude 6.050e-06 /nm
slow switching hbar*eta = 3.760 meV: dn amplitude 3.026e-06 /nm
all good
```
